Second moment of a nearest-neighbour d band averaged over five orbitals, part 1

(Sections cited here and not found follow in the second part.)

## Part 1. From the local density of states to the moment formula

### 1.1 Definitions and conventions

Each atom i carries five real d orbitals |i a⟩, in the order

xy, yz, 3z² − r², xz, x² − y².

The orbitals on all atoms form an orthonormal set:

⟨i a|j b⟩ = δ_ij δ_ab.

The one-electron Hamiltonian H is real and symmetric in this basis. One spin channel is treated at a time, and spin-orbit coupling is left out. The algebra uses atomic units. The moment formula itself has the form energy² = energy², so it holds in any energy unit.

The atom under study is atom 0. Its five orbitals share one on-site energy e0 and do not mix on the site:

⟨0 a|H|0 b⟩ = e0 δ_ab. (1)

Atom 0 has z neighbours at one distance d, and it has no matrix elements with any other atom. The hopping to neighbour j is a 5 × 5 matrix,

(T_j)_ab = ⟨0 a|H|j b⟩. (2)

For a bond along its own axis the hoppings are dds for m = 0, ddp for m = ±1 and ddd for m = ±2, where m is the angular momentum about the bond. They are called the sigma, pi and delta hoppings. Section 1.3 shows why three numbers are enough.

Let |n⟩ be the orthonormal eigenvectors of H, with energies E_n. The local density of states of atom 0, averaged over its five orbitals, is

g(E) = (1/5) Σ_a Σ_n |⟨0 a|n⟩|² δ(E − E_n). (3)

Its moments about the on-site energy are

mu_p = ∫ (E − e0)^p g(E) dE. (4)

The result to be derived is

mu2 = z (dds² + 2 ddp² + 2 ddd²)/5. (5)

### 1.2 The second moment as a sum over hops

Put (3) into (4). The delta function removes the integral:

mu_p = (1/5) Σ_a Σ_n ⟨0 a|n⟩ (E_n − e0)^p ⟨n|0 a⟩.

Since (H − e0)^p |n⟩ = (E_n − e0)^p |n⟩, and the eigenvectors are complete, the sum over n gives an operator:

mu_p = (1/5) Σ_a ⟨0 a|(H − e0)^p|0 a⟩. (6)

For p = 0 this is 1, so g is normalised to one state. For p = 1 it is zero, by (1). The mean energy of g is therefore e0, and mu2 is the variance of g. About another reference energy E1 the second moment would be mu2 + (e0 − E1)², because the cross term is proportional to mu_1 and vanishes.

For p = 2, insert the complete orthonormal basis between the two factors:

mu2 = (1/5) Σ_a Σ_j Σ_b ⟨0 a|(H − e0)|j b⟩ ⟨j b|(H − e0)|0 a⟩.

The terms with j = 0 vanish by (1). For j ≠ 0 the constant e0 drops out, because the basis is orthonormal. The two factors are then (T_j)_ab and its transpose partner, which are equal for a real symmetric H. Hence

mu2 = (1/5) Σ_j Σ_ab [(T_j)_ab]² = (1/5) Σ_j Tr(T_j T_jᵀ). (7)

Each term describes a walk of two steps, from atom 0 to a neighbour and back. A hop from one neighbour to another cannot occur in such a walk, since it would need at least three steps to return. The on-site energies of the neighbours are absent for the same reason: they first enter in the walk 0 → j → j → 0, which belongs to mu_3.

There is also a dynamical reading. An electron placed in orbital |0 a⟩ at time zero has, with h = H − e0, the amplitude

⟨0 a|exp(−i h t)|0 a⟩ = 1 − i t ⟨0 a|h|0 a⟩ − (t²/2) ⟨0 a|h²|0 a⟩ + …

at time t, apart from a phase. The linear term vanishes by (1). Squaring the modulus and averaging over the five orbitals gives a survival probability of 1 − mu2 t² to second order in t. The second moment thus measures how fast the electron starts to leave its orbital.

For a crystal of N equivalent atoms, the average of (E − e0)² over all 5N band states is Tr[(H − e0)²]/(5N). The trace is a sum of N equal atomic contributions, so this average equals mu2 as given by (6). Either local weights or plain band energies may therefore be used for the orbital average.

### 1.3 Why a bond has three independent hoppings

In the two-centre approximation, the operator that acts in the hop between atoms 0 and j is

h_j = −½∇² + v(|r − R_0|) + v(|r − R_j|),

with spherical potentials v. Potentials of other atoms are left out of the hop. The operator is then unchanged by any rotation about the bond and by reflection in any plane that contains the bond.

Take the bond along z, and use complex orbitals |m⟩ that gain a phase exp(−i m φ) under a rotation by φ about z. Rotating both orbitals multiplies the hopping element by exp[i(m − m′)φ]:

⟨0 m|h_j|j m′⟩ = exp[i(m − m′)φ] ⟨0 m|h_j|j m′⟩.

This must hold for every φ, so elements with m ≠ m′ are zero. Call the remaining ones t_m. A reflection in the xz plane turns m into −m on both atoms, with the same sign factor on both, so

t_m = t_(−m).

The real orbitals for |m| = 1 or 2 are combinations

|c⟩ = (|m⟩ + η|−m⟩)/√2,
|s⟩ = (|m⟩ − η|−m⟩)/(i√2),

where η = ±1 depends on the phase convention. Their hopping elements follow from the selection rule:

⟨c|h_j|c⟩ = (t_m + t_(−m))/2 = t_m,
⟨s|h_j|s⟩ = (t_m + t_(−m))/2 = t_m,
⟨c|h_j|s⟩ = (t_m − t_(−m))/(2i) = 0.

In the stated orbital order, the hopping matrix for a bond along z is therefore

t = diag(ddd, ddp, dds, ddp, ddd). (8)

The factors of 2 in (5) come from these two pairs.

### 1.4 Rotating the orbitals to an arbitrary bond

A real d orbital is a common radial function times a quadratic form xᵀQ_a x, where x is the position column (x, y, z). The matrices Q_a are symmetric and traceless:

Q_xy has entries 1/√2 at positions xy and yx, and zeros elsewhere;
Q_yz and Q_xz are built in the same way;
Q_(3z²−r²) = diag(−1, −1, 2)/√6;
Q_(x²−y²) = diag(1, −1, 0)/√2.

They satisfy

Tr(Q_a Q_b) = δ_ab. (9)

This is the same condition as orthonormality of the orbitals. To see this, use the average over directions u of a unit vector,

⟨u_i u_j u_k u_l⟩ = (δ_ij δ_kl + δ_ik δ_jl + δ_il δ_jk)/15.

It gives

⟨(uᵀQ_a u)(uᵀQ_b u)⟩ = [Tr Q_a Tr Q_b + 2 Tr(Q_a Q_b)]/15 = 2δ_ab/15.

All five orbitals thus need the same normalisation factor, which can be absorbed in the radial function.

Let n be the unit vector along the bond, and choose e1 and e2 so that e1, e2, n form a right-handed orthonormal frame. Let R be the rotation matrix with these three columns. Coordinates in the bond frame are Rᵀx, so the bond-frame orbital b has the quadratic form

(Rᵀx)ᵀ Q_b (Rᵀx) = xᵀ (R Q_b Rᵀ) x.

The matrix R Q_b Rᵀ is again symmetric and traceless. The five Q_a span all such matrices, so

R Q_b Rᵀ = Σ_a D_ab Q_a,
D_ab = Tr(Q_a R Q_b Rᵀ). (10)

The second line follows from the first by multiplying with Q_a and using (9). The matrix D is orthogonal, because

Σ_a D_ab D_ac = Tr(R Q_b Rᵀ R Q_c Rᵀ) = Tr(Q_b Q_c) = δ_bc.

Here RᵀR = 1 and the cyclic property of the trace were used. Thus DᵀD = 1, and since D is square, DDᵀ = 1 as well.

Denote bond-frame orbitals by a prime. Equation (10) says |b′⟩ = Σ_a D_ab |a⟩. Its inverse is |a⟩ = Σ_b D_ab |b′⟩. Both atoms use the same rotation, so

T_ab = Σ_cd D_ac D_bd t_cd,

or in matrix form

T(n) = D t Dᵀ. (11)

The choice of e1 and e2 is free. Turning them about n mixes the two pi orbitals with each other and the two delta orbitals with each other. Within each pair t is a multiple of the unit matrix, so T(n) does not change. Reversing n does not change T(n) either, since each d orbital is even under inversion.

### 1.5 The trace and the result

Insert (11) in the contribution of one bond:

Tr(T Tᵀ) = Tr(D t Dᵀ D tᵀ Dᵀ).

Replace DᵀD by 1, move the last Dᵀ to the front, and replace DᵀD by 1 again. Since t is diagonal,

Tr(T Tᵀ) = Tr(t²) = dds² + 2 ddp² + 2 ddd². (12)

The bond direction has disappeared. Each of the z bonds gives the same amount, and (7) becomes

mu2 = z (dds² + 2 ddp² + 2 ddd²)/5,

which is (5). Signs of the hoppings have no effect on mu2, although they can affect the shape of the band.

Two limits show the role of the factor 1/5. If all three hoppings equal t0, then T = t0 times the unit matrix, and mu2 = z t0², as for five independent bands with one orbital each. If dds alone is nonzero, each bond couples one combination of the five orbitals, and the average is z dds²/5.

For neighbours at different distances, the derivation gives a sum over bonds instead of a factor z:

mu2 = (1/5) Σ_j (dds_j² + 2 ddp_j² + 2 ddd_j²). (13)

### 1.6 Numerical tests of the bond matrix and of the sum

The symmetry argument was tested with integrals between actual orbitals. One Gaussian d shell with exponent 0.5 bohr⁻² was placed on each of two centres 3 bohr apart. The operator was the kinetic energy plus the attraction of a unit point charge at each centre. With the bond along z, elements between different orbitals vanished to within 10⁻⁹ hartree, and the diagonal gave

sigma = 0.253452 hartree,
pi = −0.084502 hartree,
delta = −0.031524 hartree.

With the bond along (2, −3, 6)/7, all 25 integrals agreed with (11) within a tolerance of 10⁻⁸ hartree plus a relative 10⁻⁵. The sum of their squares was 0.080506 hartree², and sigma² + 2 pi² + 2 delta² gave the same value. These integrals test the angular structure. They are not hoppings of an orthonormal basis, because the two Gaussian shells overlap.

The independence from the surroundings was tested by diagonalising clusters with dds = −0.72 eV, ddp = 0.48 eV and ddd = −0.12 eV. The neighbours were given random on-site terms and random mutual couplings of order 1 eV. The second moment from the eigenvectors was 1.2096 eV² for six neighbours, 1.4112 eV² for seven in random directions, 1.6128 eV² for eight in bcc directions and 2.4192 eV² for twelve in fcc directions. Each value is z × 0.2016 eV², as (5) requires.

### 1.7 Use in an implementation

Equations (10) and (11) build the hopping matrix without a table of direction cosines. A safe way to choose the frame is to take the Cartesian axis along which the component of n is smallest in magnitude, form e1 as the normalised cross product of that axis with n, and set e2 = n × e1.

The sum of squares in (12) is a useful check on any hopping matrix, but it cannot detect a wrong sign in a matrix element. The eigenvalues detect many such errors, though not one that amounts to reversing the sign of an orbital on both atoms. By (11) they must be dds once, ddp twice and ddd twice. In particular,

Tr T = dds + 2 ddp + 2 ddd. (14)

A band calculation on a k mesh gives mu2 without discretisation error once the mesh is large enough. A mesh of M × M × M points, containing k = 0, describes a periodic block of M × M × M cells. The second moment is correct if no two-step walk can return to its start by going round the block. In the primitive bcc cell with vectors A1, A2, A3, the eight neighbours lie at ±A1, ±A2, ±A3 and ±(A1 + A2 + A3). After two steps each integer coordinate lies between −2 and 2. A nonzero coordinate in this range is not a multiple of 3 or of any larger integer, so M ≥ 3 is enough. The detailed density of states still needs a finer mesh, and a band edge is found accurately only if the mesh contains, or comes close to, the k point where it lies.

## Part 2. Orbital resolution, widths, corrections and an example

### 2.1 Symbols and results carried over

Atom 0 has five orthonormal d orbitals with common on-site energy e0, and z neighbours at distance d. The hoppings about a bond are dds, ddp and ddd. The hopping matrix for a bond along the unit vector n is T(n) = D t Dᵀ, where D is orthogonal and t = diag(ddd, ddp, dds, ddp, ddd). The orbitals are represented by symmetric traceless matrices Q_a with Tr(Q_a Q_b) = δ_ab. The second moment about e0, averaged over the five orbitals, is

mu2 = z (dds² + 2 ddp² + 2 ddd²)/5. (15)

Before any reduction by symmetry it is (1/5) Σ_j Tr(T_j T_jᵀ), a sum over hops from atom 0 to neighbour j and back.

### 2.2 Why the average over five orbitals is needed

The second moment of a single orbital a is the diagonal element of the same sum:

mu2(a) = Σ_j (T_j T_jᵀ)_aa = Σ_j Σ_b (D_ab)² (t_b)². (16)

It depends on how much sigma, pi and delta character the orbital has about each bond. These weights have simple forms. The sigma orbital of a bond along n has the matrix (3nnᵀ − 1)/√6. Its overlap with Q_a is

Tr[Q_a (3nnᵀ − 1)]/√6 = √(3/2) nᵀQ_a n,

because Q_a is traceless. The two pi orbitals have the matrices (e_i nᵀ + n e_iᵀ)/√2, with i = 1, 2 and e_i perpendicular to n. Their overlaps with Q_a are √2 e_iᵀQ_a n. The squared components of Q_a n along e1 and e2 add up to its squared length minus its squared component along n. With

u = nᵀQ_a n, v = |Q_a n|²,

the weights are

sigma: 3u²/2,
pi, both orbitals together: 2(v − u²),
delta, both orbitals together: 1 − 2v + u²/2. (17)

The last line follows because the three weights add up to 1.

For the bcc structure the eight bonds point along (±1, ±1, ±1)/√3. For 3z² − r², the diagonal form gives u = 0, and v = (1 + 1 + 4)/(6 × 3) = 1/3. For x² − y², u = 0 and v = (1 + 1)/(2 × 3) = 1/3. Both eg orbitals thus have weights 0, 2/3 and 1/3. For xy, u = √2 n_x n_y, so u² = 2/9, and v = (n_x² + n_y²)/2 = 1/3. The weights are 1/3, 2/9 and 4/9, and the other two t2g orbitals have the same ones. Therefore

mu2(eg) = 8 (2 ddp² + ddd²)/3, (18)
mu2(t2g) = 8 (dds²/3 + 2 ddp²/9 + 4 ddd²/9). (19)

Two eg and three t2g orbitals give the average

[2 mu2(eg) + 3 mu2(t2g)]/5
= (8/5) [dds² + (4/3 + 2/3) ddp² + (2/3 + 4/3) ddd²]
= (8/5) (dds² + 2 ddp² + 2 ddd²).

This is (15) with z = 8. The geometry that cancels in the average remains in the separate moments.

The second moment averaged over the five d orbitals has been derived from the three bond hoppings and the number of neighbours, and the separate eg and t2g moments have been found for the bcc structure. What remains is to apply these results to a bcc band in the regime of iron, to estimate the corrections, and to say where the formula fails.
